**Screening of common and relative valley shifts in n-type silicon**

The program tests $V_i^{\rm scr}=(V_i-\bar V)+\bar V q^2/(q^2+\kappa^2)$, where $V_i$ is the bare shift of valley $i$, $\bar V$ its mean weighted by the static valley responses $\chi_i$, $q$ the wave number and $\kappa$ the inverse screening length. For four strain waves it asserts that the induced potential from this formula, with Lindhard integrals for $\chi_i$, agrees within $2\times10^{-4}$ eV per unit strain with a self-consistent plane-wave diagonalization. At $10^{20}\ \mathrm{cm^{-3}}$, 300 K and 20 nm wavelength, a common coupling of 4 eV falls to 0.14 eV, while relative couplings of ±4.5 eV in the transverse [110] wave are unchanged. Further assertions cover the symmetry of the strain coupling, the opposite density changes in the [110] wave, and the quadratic law for the potential induced by a relative shift along [120]. The program also asserts the weak effect of a change in $\Xi_d$ at 20 nm wavelength and the remainder left by moving donors. At $10^{17}\ \mathrm{cm^{-3}}$ the output shows 95% of the common shift remaining. The exchange and finite-frequency figures are rough estimates of neglected effects, not tests of the main formula.

## Program and output

```python
"""Screening of strain-induced valley shifts in heavily doped n-type silicon.

Result under test, for valley energies V_i and static valley responses chi_i:
  screened V_i = (V_i - Vbar) + Vbar*q^2/(q^2 + kappa^2),
  Vbar = sum(chi_i V_i)/sum(chi_i),  kappa^2 = 4 pi e^2 sum(chi_i)/eps_b.
q is the wave number, eps_b the lattice dielectric constant, phi the
electron potential energy made by the induced charge.
The formula uses Lindhard integrals. The independent side diagonalizes the
valley Hamiltonians in a periodic potential and solves Poisson's equation.
Internal units: eV, angstrom, electron masses. Couplings are per unit strain.
Three valley pairs (x, y, z) are kept, each pair counted twice.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

HB2 = sc.hbar**2 / (sc.m_e * sc.e) * 1e20       # hbar^2/m_e, eV angstrom^2
E2 = sc.e / (4 * np.pi * sc.epsilon_0) * 1e10   # e^2/(4 pi eps0), eV angstrom
M_LONG, M_TRANS, EPS_B = 0.92, 0.19, 11.7
XI_D, XI_U = 1.0, 9.0
TEMP, DOPING = 300.0, 1e20                      # K, cm^-3
LAMBDA_NM = 20.0
SOUND, MOBILITY = 8.5e3, 100.0                  # m/s, cm^2/Vs
KT = sc.k * TEMP / sc.e
M_DOS = (M_LONG * M_TRANS**2) ** (1 / 3)
COUL = 4 * np.pi * E2 / EPS_B
STRAIN = 1e-5                                  # small wave amplitude


def k_integral(func, mu, edges=()):
    """Integrate func(k) from zero to far above the Fermi level."""
    top = np.sqrt(2 * M_DOS * (max(mu, 0) + 40 * KT) / HB2)
    pts = [0.0, *edges, top]
    return sum(quad(func, a, b, epsabs=1e-14, epsrel=1e-10, limit=300)[0]
               for a, b in zip(pts[:-1], pts[1:]))


def occupation(k, mu):
    return expit((mu - HB2 * k * k / (2 * M_DOS)) / KT)


def valley_density(mu):
    return k_integral(lambda k: k * k * occupation(k, mu), mu) / np.pi**2


def density_slope(mu):
    """First derivative of one valley's density in mu."""
    pref = M_DOS / (np.pi**2 * HB2)
    return pref * k_integral(lambda k: occupation(k, mu), mu)


def density_curvature(mu):
    """Second derivative of one valley's density in mu."""
    def integrand(k):
        f = occupation(k, mu)
        return f * (1 - f) / KT
    return M_DOS / (np.pi**2 * HB2) * k_integral(integrand, mu)


def chemical_potential(doping_cm3):
    target = doping_cm3 * 1e-24 / 6
    return brentq(lambda m: valley_density(m) / target - 1, -0.6, 0.6,
                  xtol=1e-13)


def masses_along(qhat):
    c2 = np.asarray(qhat)**2
    return 1 / (c2 / M_LONG + (1 - c2) / M_TRANS)


def lindhard(q, mass, mu):
    """Static response of one ellipsoidal valley."""
    qs = q * np.sqrt(M_DOS / mass)

    def integrand(k):
        log = np.log(abs((2 * k + qs) / (2 * k - qs)))
        return k * occupation(k, mu) * log
    pref = M_DOS / (np.pi**2 * HB2 * qs)
    return pref * k_integral(integrand, mu, (qs / 2, qs))


def phi_formula(qhat, shifts, q, mu):
    chi = np.array([lindhard(q, m, mu) for m in masses_along(qhat)])
    mean = chi @ shifts / chi.sum()
    kappa2 = COUL * 2 * chi.sum()
    return -mean * kappa2 / (q * q + kappa2)


def density_wave(mass, amp, q, mu):
    """Cosine amplitude of one valley's density in potential amp*cos(qx)."""
    gmax = int(np.ceil(0.65 / q))
    nk = int(np.ceil(q / 0.005)) + 1
    g = q * np.arange(-gmax, gmax + 1)
    hop = np.full(len(g) - 1, amp / 2)
    coupling = np.diag(hop, 1) + np.diag(hop, -1)
    m_plane = np.sqrt(M_LONG * M_TRANS**2 / mass)
    pref = 2 * (q / nk) / (2 * np.pi) * m_plane * KT / (2 * np.pi * HB2)
    total = 0.0
    for k in ((np.arange(nk) + 0.5) / nk - 0.5) * q:
        ham = np.diag(HB2 * (k + g)**2 / (2 * mass)) + coupling
        energy, vec = np.linalg.eigh(ham)
        weight = np.logaddexp(0, (mu - energy) / KT)
        total += weight @ np.sum(vec[1:] * vec[:-1], axis=0)
    return 2 * pref * total


def phi_selfconsistent(qhat, shifts, q, mu, donor_density=0.0):
    """Solve Poisson; donors, if given, move with a unit-trace strain."""
    mass = masses_along(qhat)
    amp = STRAIN * np.asarray(shifts)
    v = COUL / q**2

    def mismatch(phi):
        dn = sum(density_wave(m, a + phi, q, mu)
                 for m, a in zip(mass, amp))
        return phi - v * (2 * dn + donor_density * STRAIN)
    b = max(abs(amp))
    return brentq(mismatch, -2 * b, 3 * b, xtol=1e-14) / STRAIN


def wave(direction, polarization):
    """Unit propagation vector and valley couplings of a strain wave."""
    n = np.array(direction, float)
    e = np.array(polarization, float)
    n, e = n / np.linalg.norm(n), e / np.linalg.norm(e)
    strain = (np.outer(n, e) + np.outer(e, n)) / 2
    return n, XI_D * np.trace(strain) + XI_U * np.diag(strain)


# Symmetry of the x valley applied to an arbitrary linear strain coupling.
rng = np.random.default_rng(4)
raw = rng.normal(size=(3, 3))
raw = raw + raw.T
group = []
for swap, s1, s2 in itertools.product((0, 1), (1, -1), (1, -1)):
    block = np.diag([s1, s2])
    if swap:
        block = block[::-1]
    rot = np.eye(3)
    rot[1:, 1:] = block
    group.append(rot)
avg = sum(r @ raw @ r.T for r in group) / len(group)
assert np.allclose(avg, np.diag(np.diag(avg)), atol=1e-12)
assert abs(avg[1, 1] - avg[2, 2]) < 1e-12

# Carrier gas.
mu = chemical_potential(DOPING)
n_tot = DOPING * 1e-24
slope, curv = density_slope(mu), density_curvature(mu)
h = 1e-3
fd1 = (valley_density(mu + h) - valley_density(mu - h)) / (2 * h)
fd2 = (density_slope(mu + h) - density_slope(mu - h)) / (2 * h)
assert abs(fd1 / slope - 1) < 1e-3
assert abs(fd2 / curv - 1) < 1e-3
kappa0 = np.sqrt(COUL * 6 * slope)
q = 2 * np.pi / (10 * LAMBDA_NM)

print(f"doping {DOPING:.1e} cm^-3, temperature {TEMP:.0f} K")
print(f"masses: long {M_LONG}, trans {M_TRANS}, DOS {M_DOS:.4f} m_e")
print(f"lattice dielectric constant {EPS_B}")
print(f"Xi_d {XI_D:.1f} eV, Xi_u {XI_U:.1f} eV")
print(f"kT {KT:.5f} eV, chemical potential {mu:.4f} eV")
print(f"dn/dmu, all valleys {6 * slope * 1e24:.3e} cm^-3/eV")
print(f"screening length {0.1 / kappa0:.4f} nm = {1 / kappa0:.3f} angstrom")
print(f"kappa {10 * kappa0:.4f} nm^-1")
print(f"wavelength {LAMBDA_NM:.0f} nm, q {10 * q:.4f} nm^-1")
print(f"long-wave residual q^2/(q^2+kappa^2) {q*q/(q*q+kappa0**2):.5f}")

# Four strain waves: self-consistent diagonalization against the formula.
waves = {
    "LA[111]": wave((1, 1, 1), (1, 1, 1)),
    "TA[110]": wave((1, 1, 0), (1, -1, 0)),
    "LA[100]": wave((1, 0, 0), (1, 0, 0)),
    "TA[120]": wave((1, 2, 0), (2, -1, 0)),
}
print("couplings in eV per unit strain, valley pairs x, y, z:")
phi = {}
for name, (qhat, shifts) in waves.items():
    phi[name] = phi_selfconsistent(qhat, shifts, q, mu)
    expected = phi_formula(qhat, shifts, q, mu)
    assert abs(phi[name] - expected) < 2e-4, (name, phi[name], expected)
    bare = " ".join(f"{x:7.3f}" for x in shifts)
    scr = " ".join(f"{x:7.3f}" for x in shifts + phi[name])
    print(f"{name} bare {bare} | screened {scr}")
    print(f"  induced potential {phi[name] + 0.0:.5f} eV")
assert abs(phi["TA[110]"]) < 1e-5
assert abs(phi["TA[120]"]) > 1e-3

# TA[110] shifts move electrons in space within each valley, no net charge.
qhat, shifts = waves["TA[110]"]
mass = masses_along(qhat)
dn = np.array([density_wave(m, STRAIN * s, q, mu) / STRAIN
               for m, s in zip(mass, shifts)])
chi = np.array([lindhard(q, m, mu) for m in mass])
assert np.allclose(dn, -chi * shifts, rtol=1e-4, atol=1e-8)
assert abs(dn.sum()) < 1e-5 * abs(dn).max()
rel = dn / (n_tot / 6)
print("TA[110] relative valley density change per unit strain:")
print(f"  x {rel[0]:.2f}, y {rel[1]:.2f}, z {rel[2] + 0.0:.2f}")

# Wavelength dependence of the purely common shift.
qhat, shifts = waves["LA[111]"]
fractions = []
print("LA[111] fraction of common shift left, self-consistent | long-wave:")
for lam in (80, 40, 20, 10):
    ql = 2 * np.pi / (10 * lam)
    left = 1 + phi_selfconsistent(qhat, shifts, ql, mu) / shifts[0]
    law = ql**2 / (ql**2 + kappa0**2)
    fractions.append(left)
    assert abs(left / law - 1) < 0.2 * (10 / lam)**2 + 1e-3
    print(f"  {lam} nm: {left:.5f} | {law:.5f}")
assert 3.9 < fractions[1] / fractions[0] < 4.05

# Small charge leakage from a relative shift at long wavelength.
q80 = 2 * np.pi / 800
qhat, shifts = waves["TA[120]"]
leak = phi_selfconsistent(qhat, shifts, q80, mu)
weighted = np.mean(shifts / masses_along(qhat))
leak_law = HB2 * q80**2 / 12 * curv / slope * weighted
assert abs(leak / leak_law - 1) < 0.03
print(f"TA[120], 80 nm: induced potential {leak:.6f} eV")
print(f"  quadratic law {leak_law:.6f} eV")

# A change of Xi_d is common to all valleys and mostly screened at 20 nm.
qhat, shifts = waves["LA[100]"]
moved = phi_selfconsistent(qhat, shifts - 10, q, mu)
change = (shifts - 10 + moved) - (shifts + phi["LA[100]"])
assert np.allclose(change, -10 * fractions[2], atol=0.02)
print(f"Xi_d changed by -10 eV: LA[100] coupling moves {change[0]:.4f} eV")

# Light doping leaves the LA[111] wave almost unscreened at 20 nm.
light = 1e17
mu_light = chemical_potential(light)
qhat, shifts = waves["LA[111]"]
phi_l = phi_selfconsistent(qhat, shifts, q, mu_light)
assert abs(phi_l - phi_formula(qhat, shifts, q, mu_light)) < 2e-4
print(f"doping {light:.0e} cm^-3: fraction left {1+phi_l/shifts[0]:.4f}")

# Neglected effect: donors carried by the dilation.
with_donors = phi_selfconsistent(qhat, shifts, q80, mu, n_tot)
without = phi_selfconsistent(qhat, shifts, q80, mu)
donor_term = n_tot / (6 * slope)
assert abs((with_donors - without) / donor_term - 1) < 0.03
print(f"neglected donor motion: n/(dn/dmu) {donor_term:.4f} eV")

# Neglected effect: screened exchange inside one valley (isotropic estimate).
kf = (3 * np.pi**2 * n_tot / 6) ** (1 / 3)
fs_average = 0.5 * quad(
    lambda c: COUL / (2 * kf**2 * (1 - c) + kappa0**2), -1, 1)[0]
exchange = 0.5 * slope * fs_average
assert 0 < exchange < 1
print(f"neglected exchange: relative shift times {1/(1-exchange):.4f}")

# Neglected effect: finite frequency with anisotropic valley diffusion.
mob = MOBILITY * 1e-4
diff = mob * donor_term                          # m^2/s
m_cond = 3 / (1 / M_LONG + 2 / M_TRANS)
tau = mob * m_cond * sc.m_e / sc.e
path = np.sqrt(3 * diff * tau)
q_si = q * 1e10
omega = SOUND * q_si


def phi_diffusive(qhat, shifts, freq):
    rate = diff * m_cond / masses_along(qhat) * q_si**2
    v = COUL / q**2
    matrix = np.diag(rate - 1j * freq)
    matrix = matrix + 2 * v * slope * rate[:, None] * np.ones((1, 3))
    dens = np.linalg.solve(matrix, -rate * slope * shifts)
    return 2 * v * dens.sum()


print(f"rough mobility {MOBILITY:.0f} cm2/Vs, sound speed {SOUND:.0f} m/s")
print(f"diffusion {diff*1e4:.3f} cm2/s, omega/(D q^2) "
      f"{omega/(diff*q_si**2):.4f}")
print(f"mean free path {path*1e9:.3f} nm, q times path {q_si*path:.3f}")
print("finite-frequency change of induced potential (magnitude):")
dynamic = {}
for name in ("LA[111]", "TA[110]", "LA[100]"):
    qhat, shifts = waves[name]
    dynamic[name] = abs(phi_diffusive(qhat, shifts, omega)
                        - phi_diffusive(qhat, shifts, 0.0))
    print(f"  {name}: {dynamic[name]:.4f} eV")
assert dynamic["TA[110]"] < 1e-8
assert dynamic["LA[100]"] > dynamic["LA[111]"]

print("done: every assertion held")
```

Printed output:

```
doping 1.0e+20 cm^-3, temperature 300 K
masses: long 0.92, trans 0.19, DOS 0.3214 m_e
lattice dielectric constant 11.7
Xi_d 1.0 eV, Xi_u 9.0 eV
kT 0.02585 eV, chemical potential 0.0652 eV
dn/dmu, all valleys 1.778e+21 cm^-3/eV
screening length 0.6031 nm = 6.031 angstrom
kappa 1.6582 nm^-1
wavelength 20 nm, q 0.3142 nm^-1
long-wave residual q^2/(q^2+kappa^2) 0.03465
couplings in eV per unit strain, valley pairs x, y, z:
LA[111] bare   4.000   4.000   4.000 | screened   0.142   0.142   0.142
  induced potential -3.85840 eV
TA[110] bare   4.500  -4.500   0.000 | screened   4.500  -4.500  -0.000
  induced potential -0.00000 eV
LA[100] bare  10.000   1.000   1.000 | screened   6.095  -2.905  -2.905
  induced potential -3.90531 eV
TA[120] bare   3.600  -3.600   0.000 | screened   3.617  -3.583   0.017
  induced potential 0.01689 eV
TA[110] relative valley density change per unit strain:
  x -78.57, y 78.57, z 0.00
LA[111] fraction of common shift left, self-consistent | long-wave:
  80 nm: 0.00224 | 0.00224
  40 nm: 0.00894 | 0.00889
  20 nm: 0.03540 | 0.03465
  10 nm: 0.13627 | 0.12555
TA[120], 80 nm: induced potential 0.001055 eV
  quadratic law 0.001055 eV
Xi_d changed by -10 eV: LA[100] coupling moves -0.3540 eV
doping 1e+17 cm^-3: fraction left 0.9477
neglected donor motion: n/(dn/dmu) 0.0562 eV
neglected exchange: relative shift times 1.0630
rough mobility 100 cm2/Vs, sound speed 8500 m/s
diffusion 5.625 cm2/s, omega/(D q^2) 0.0481
mean free path 4.978 nm, q times path 1.564
finite-frequency change of induced potential (magnitude):
  LA[111]: 0.0064 eV
  TA[110]: 0.0000 eV
  LA[100]: 0.2711 eV
done: every assertion held
```
